# Fine structure of helium 2 ³P and of heavier two-electron ions: a program that tests the result

```python
# Fine structure of 1s2p 3P in two-electron atoms (Breit-Pauli, fixed nucleus).
# Result under test: E0=-2A+10D, E1=-A-5D, E2=A+D, with
#   A = alpha^2 (Z*N/4 - P/4 - P/2)   nuclear, own-orbit, other-orbit parts
#   D = alpha^2 q/2                   spin-spin part
# N, P: coefficients of L in sum l_i/r_i^3 and sum (r_ij x p_i)/r_ij^3;
# q: constant of the tensor (r_i r_j - delta_ij r^2/3)/r^5, r = r1 - r2.
# Spatial state: vector r1*F(r1,r2,u) + r2*G, G = sigma*F(r2,r1,u), u = |r1-r2|,
# sigma = -1 for triplets and +1 for singlets. Atomic units inside, GHz outside.
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize

HARTREE_GHZ = const.physical_constants["hartree-hertz relationship"][0] / 1e9
UNIT = const.alpha**2 * HARTREE_GHZ


def geometry(r1, r2, u, cross2, w):
    return SimpleNamespace(r1=r1, r2=r2, u=u, cross2=cross2, w=w,
                           dot=(r1**2 + r2**2 - u**2) / 2)


def make_grid(a, n_s=32, n=12):
    """Half space r1>r2; three patches keep both coalescences smooth."""
    x, wx = np.polynomial.laguerre.laggauss(n_s)
    s, ws = x / (2 * a), wx * np.exp(x) / (2 * a)
    y, wy = np.polynomial.legendre.leggauss(n)
    y, wy = (y + 1) / 2, wy / 2
    p, q = np.meshgrid(y, y, indexing="ij")
    w = np.outer(wy, wy)
    m = [1 - p / 2, p * q / 2, q / 2]               # (r1-r2)/(r1+r2)
    eta = [1 - p * q / 2, p / 2, 0.5 + p / 2]       # u/(r1+r2)
    area = [w * p / 4, w * p / 4, w / 4]
    m, eta, area = (np.concatenate([b.ravel() for b in v])
                    for v in (m, eta, area))
    S = s[:, None]
    r1, r2, u = S * (1 + m) / 2, S * (1 - m) / 2, S * eta
    cross2 = S**4 * (1 - eta**2) * (eta**2 - m**2) / 4
    weight = ws[:, None] * S**2 * area * r1 * r2 * u
    return geometry(*(v.ravel() for v in
                      (r1, r2, u, np.maximum(cross2, 0), weight)))


def powers(order):
    return np.array([(i, j, k) for i in range(order + 1)
                     for j in range(order + 1 - i)
                     for k in range(order + 1 - i - j)]).T


def primitives(g, a, b, order, sigma, inner=-1):
    """F, dF/dr1, dF/dr2, dF/du and the same four for G.

    inner >= 0 adds terms up to that order with the exponents interchanged:
    the p factor then sits on the inner electron (polarised core)."""
    i, j, k = powers(order)
    e = np.arange(order + 1)
    pu = g.u[:, None]**e

    def one(x, y):
        f = (x[:, None]**e)[:, i] * (y[:, None]**e)[:, j] * pu[:, k]
        f = f * np.exp(-a * x - b * y)[:, None]
        return (f, f * (i / x[:, None] - a), f * (j / y[:, None] - b),
                f * (k / g.u[:, None]))

    h, h_first, h_second, hu = one(g.r2, g.r1)
    out = list(one(g.r1, g.r2)) + [sigma * v for v in
                                   (h, h_second, h_first, hu)]
    if inner >= 0:
        extra = primitives(g, b, a, inner, sigma)
        out = [np.hstack(both) for both in zip(out, extra)]
    return out


def solve(Z, a, b, order, sigma, g=None, inner=-1):
    """Lowest P state: energy, potential/kinetic ratio, coefficients, fields."""
    g = make_grid(a) if g is None else g
    prim = primitives(g, a, b, order, sigma, inner)
    sw = np.sqrt(g.w)[:, None]
    F, F1, F2, Fu, G, G1, G2, Gu = [sw * v for v in prim]
    col = lambda v: v[:, None]
    cx, cy = g.dot / g.r1, np.sqrt(g.cross2) / g.r1
    R1 = (col(g.r1), 0.0)
    R2 = (col(cx), col(cy))
    e1 = (1.0, 0.0)
    e2 = (col(cx / g.r2), col(cy / g.r2))
    nu = (col((g.r1 - cx) / g.u), col(-cy / g.u))
    phi = [R1[c] * F + R2[c] * G for c in (0, 1)]
    pot = col(-Z / g.r1 - Z / g.r2 + 1 / g.u)
    S = sum(v.T @ v for v in phi)
    V = sum(v.T @ (pot * v) for v in phi)
    T = F.T @ F + G.T @ G
    for ax in (0, 1):
        grads = ((e1[ax] * F1 + nu[ax] * Fu, e1[ax] * G1 + nu[ax] * Gu, F),
                 (e2[ax] * F2 - nu[ax] * Fu, e2[ax] * G2 - nu[ax] * Gu, G))
        for dF, dG, own in grads:
            for c in (0, 1):
                M = dF * R1[c] + dG * R2[c]
                if c == ax:
                    M = M + own
                T += M.T @ M
    T = T / 2
    d = 1 / np.sqrt(np.diag(S))
    lam, U = eigh(S * np.outer(d, d))
    keep = lam > 1e-12
    X = d[:, None] * U[:, keep] / np.sqrt(lam[keep])
    H = X.T @ (T + V) @ X
    E, C = eigh((H + H.T) / 2)
    c = X @ C[:, 0]
    return SimpleNamespace(E=E[0], virial=(c @ V @ c) / (c @ T @ c), c=c,
                           g=g, psi=[v @ c for v in prim])


def local_terms(g, bra, ket):
    """Pointwise contractions eps_mkl Phi_k (a x grad)_m Phi_l / distance^3."""
    Fb, Gb = bra[0], bra[4]
    F, F1, F2, Fu, G, G1, G2, Gu = ket
    on1 = Fb * g.r1**2 + Gb * g.dot
    on2 = Fb * g.dot + Gb * g.r2**2
    wedge = lambda dF, dG: g.cross2 * (Fb * dG - Gb * dF)
    x1 = (2 * F * on1 - wedge(Fu, Gu) / g.u) / g.r1**3
    x2 = (2 * G * on2 + wedge(Fu, Gu) / g.u) / g.r2**3
    t1 = (2 * F * (on1 - on2) + wedge(F1, G1) / g.r1) / g.u**3
    t2 = (-2 * G * (on1 - on2) - wedge(F2, G2) / g.r2) / g.u**3
    return x1, x2, t1, t2


def density(g, psi):
    F, G = psi[0], psi[4]
    return F**2 * g.r1**2 + G**2 * g.r2**2 + 2 * F * G * g.dot


def couplings(g, parts):
    """N, P, q; several parts are added without their cross terms."""
    norm = N = P = q = 0.0
    for psi in parts:
        x1, x2, t1, t2 = local_terms(g, psi, psi)
        rho = density(g, psi)
        along = (psi[0] * (g.r1**2 - g.dot) + psi[4] * (g.dot - g.r2**2))
        norm += g.w @ rho
        N += g.w @ (x1 + x2)
        P += g.w @ (t1 + t2)
        q += g.w @ ((along**2 - rho * g.u**2 / 3) / g.u**5)
    return N / (2 * norm), P / (2 * norm), 0.3 * q / norm


def constants_AD(Z, npq):
    N, P, q = npq
    return UNIT * np.array([Z * N / 4, -P / 4, -P / 2, q / 2])


def intervals(A, D):
    return np.array([-A + 15 * D, -2 * A - 6 * D])


# ---- Test: spin algebra with two explicit spins -------------------------
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
L = -1j * eps
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
s1 = [np.kron(p / 2, np.eye(2)) for p in pauli]
s2 = [np.kron(np.eye(2), p / 2) for p in pauli]
h = np.sqrt(0.5)
trip = np.kron(np.eye(3), np.array([[1, 0, 0, 0], [0, h, h, 0],
                                    [0, 0, 0, 1]]).T)
sing = np.kron(np.eye(3), np.array([[0, h, -h, 0]]).T)
c1, c2, qt = 0.7, -0.2, 0.3
I3 = np.eye(3)
H = sum(np.kron(L[m], c1 * s1[m] + c2 * s2[m]) for m in range(3))
for i in range(3):
    for j in range(3):
        tensor = (np.outer(I3[i], I3[j]) + np.outer(I3[j], I3[i])
                  - 2 / 3 * (i == j) * I3)
        H = H - 3 * qt * np.kron(tensor, s1[i] @ s2[j])
At, Dt = (c1 + c2) / 2, qt / 2
pattern = [-2 * At + 10 * Dt] + [-At - 5 * Dt] * 3 + [At + Dt] * 5
assert np.allclose(np.linalg.eigvalsh(trip.T @ H @ trip), sorted(pattern))
mixer = sum(np.kron(L[m], s1[m] - s2[m]) for m in range(3))
mix_factor = np.linalg.svd(sing.T @ mixer @ trip, compute_uv=False)
assert np.allclose(mix_factor, np.sqrt(2))

# ---- Test: vector reduction against finite differences in 3D ------------
rng = np.random.default_rng(4)
ta, tb = 0.6, 1.9
ti, tj, tk = powers(2)
for trial in range(4):
    v1, v2 = rng.normal(size=3), rng.normal(size=3)
    cb, ck = rng.normal(size=ti.size), rng.normal(size=ti.size)

    def phi_vec(p1, p2, coef, sigma):
        x, y = np.linalg.norm(p1), np.linalg.norm(p2)
        d = np.linalg.norm(p1 - p2)
        f = lambda x, y: (coef @ (x**ti * y**tj * d**tk)
                          * np.exp(-ta * x - tb * y))
        return p1 * f(x, y) + sigma * p2 * f(y, x)

    step = 1e-5
    grad = [np.array([(phi_vec(v1 + step * e * (n == 0),
                               v2 + step * e * (n == 1), ck, -1)
                       - phi_vec(v1 - step * e * (n == 0),
                                 v2 - step * e * (n == 1), ck, -1))
                      / (2 * step) for e in I3]) for n in (0, 1)]
    bra_vec = phi_vec(v1, v2, cb, 1)
    r = v1 - v2
    nr = np.linalg.norm
    direct3d = [np.einsum("mkl,k,mab,a,bl", eps, bra_vec, eps, arm, gr) / R**3
                for arm, gr, R in ((v1, grad[0], nr(v1)), (v2, grad[1], nr(v2)),
                                   (r, grad[0], nr(r)), (-r, grad[1], nr(r)))]
    pt = geometry(*(np.array([v]) for v in
                    (nr(v1), nr(v2), nr(r), nr(np.cross(v1, v2))**2, 1.0)))
    bra = [f @ cb for f in primitives(pt, ta, tb, 2, 1)]
    ket = [f @ ck for f in primitives(pt, ta, tb, 2, -1)]
    reduced = np.array(local_terms(pt, bra, ket)).ravel()
    scale = np.max(np.abs(direct3d))
    assert np.allclose(reduced, direct3d, rtol=1e-5, atol=1e-6 * scale)

# ---- Best single product for helium; direct part and exchange -----------
fit = minimize(lambda p: solve(2, p[0], p[1], 0, -1).E, [0.55, 2.0],
               method="Nelder-Mead", options={"xatol": 1e-5, "fatol": 1e-10})
pa, pb = fit.x
prod = solve(2, pa, pb, 0, -1)
zero = [np.zeros_like(prod.psi[0])] * 4
direct = couplings(prod.g, [prod.psi[:4] + zero, zero + prod.psi[4:]])
full = couplings(prod.g, [prod.psi])


def cloud_integrals(a, b):
    """N, P, q of a 2p electron outside a spherical 1s cloud, 1D integrals."""
    dens = lambda r: (2 * a)**5 / 24 * r**4 * np.exp(-2 * a * r)
    Q = lambda r: 1 - np.exp(-2 * b * r) * (1 + 2 * b * r + 2 * (b * r)**2)
    rho = lambda r: b**3 / np.pi * np.exp(-2 * b * r)
    integ = lambda f: quad(lambda x: f(x / a) / a, 0, 40, limit=400,
                           epsabs=1e-13, epsrel=1e-10)[0]
    return (integ(lambda r: dens(r) / r**3),
            integ(lambda r: dens(r) * Q(r) / r**3),
            integ(lambda r: dens(r) * (Q(r) / r**3
                                       - 4 * np.pi * rho(r) / 3)) / 5)


assert np.allclose(direct, cloud_integrals(pa, pb), rtol=1e-4)
far = cloud_integrals(0.005, 2.0)
assert abs(far[1] / far[0] - 1) < 0.01 and abs(5 * far[2] / far[0] - 1) < 0.01

# ---- Correlated states along the sequence -------------------------------
rows = []
for Z in (2, 3, 4, 5, 6, 7, 8, 10):
    a, b = (Z - 1) / 2 + 0.1, float(Z)
    grid = make_grid(a)
    t = solve(Z, a, b, 5, -1, grid, inner=4)
    s = solve(Z, a, b, 5, +1, grid, inner=4)
    assert abs(t.virial + 2) < 1e-3 and s.E > t.E
    nuc, own, oth, D = constants_AD(Z, couplings(grid, [t.psi]))
    A = nuc + own + oth
    x1, x2, t1, t2 = local_terms(grid, s.psi, t.psi)
    norm = np.sqrt((grid.w @ density(grid, s.psi))
                   * (grid.w @ density(grid, t.psi)))
    m = UNIT * (grid.w @ (Z * (x1 - x2) + t1 - t2)) / (8 * norm)
    gap = (s.E - t.E) * HARTREE_GHZ
    shift = 2 * m**2 / (gap / 2 + np.sqrt(gap**2 / 4 + 2 * m**2))
    two = np.linalg.eigvalsh([[0, mix_factor[0] * m],
                              [mix_factor[0] * m, gap]])
    assert abs(two[0] + shift) < 1e-6 * max(1.0, shift)
    lev = np.array([-2 * A + 10 * D, -A - 5 * D - shift, A + D])
    rows.append(SimpleNamespace(Z=Z, t=t, s=s, nuc=nuc, own=own, oth=oth, A=A,
                                D=D, gap=gap, shift=shift, lev=lev,
                                order="<".join(map(str, np.argsort(lev)))))
he = rows[0]
first = intervals(he.A, he.D)

# Numerical reliability for helium: smaller bases and finer grid
small = solve(2, 0.6, 2.0, 4, -1, inner=3)
sm = constants_AD(2, couplings(small.g, [small.psi]))
small_int = intervals(sum(sm[:3]), sm[3])
plain = solve(2, 0.6, 2.0, 5, -1)
pl = constants_AD(2, couplings(plain.g, [plain.psi]))
plain_int = intervals(sum(pl[:3]), pl[3])
fine = make_grid(0.6, 40, 16)
fine_psi = [f @ he.t.c for f in primitives(fine, 0.6, 2.0, 5, -1, 4)]
fi = constants_AD(2, couplings(fine, [fine_psi]))
assert np.allclose(fi, [he.nuc, he.own, he.oth, he.D], rtol=1e-4)
assert he.t.E <= small.E + 1e-9
assert he.t.E < plain.E
assert np.max(np.abs(small_int - first)) < 0.15, (small_int, first)

# Physical claims: rough known intervals, causes, and order along the sequence
assert abs(first[0] - 29.6) < 0.15 and abs(first[1] - 2.3) < 0.1, (
    first, small_int, plain_int, he.t.E, small.E, plain.E)
assert he.nuc + he.own > 0 > he.A and he.D > 0
no_other = intervals(he.nuc + he.own, he.D)
no_spin = intervals(he.A, 0.0)
only_so = intervals(he.nuc + he.own, 0.0)
assert no_other[1] < 0 and min(no_spin) > 0 and max(only_so) < 0
orders = [r.order for r in rows]
report = [(r.Z, r.A, r.D, r.shift, r.order) for r in rows]
assert orders[0] == "2<1<0" and orders[1] == "1<2<0", report
assert list(dict.fromkeys(orders)) == ["2<1<0", "1<2<0", "1<0<2", "0<1<2"], (
    report)
assert orders[-1] == "0<1<2", report
ratio = [r.nuc / abs(r.own + r.oth) for r in rows]
assert np.all(np.diff(ratio) > 0)
assert np.all(np.diff([r.A / r.D for r in rows]) > 0)

ae = abs(const.physical_constants["electron g factor"][0]) / 2 - 1
with_ae = intervals((he.nuc + he.own) * (1 + 2 * ae) + he.oth * (1 + ae),
                    he.D * (1 + ae)**2)

pair = lambda v: f"{v[0]:9.3f} {v[1]:9.3f}"
print(f"alpha^2 * Hartree / h = {UNIT:.4f} GHz")
print(f"HELIUM 2 3P, correlated function, {he.t.c.size} terms")
print(f"energy {he.t.E:.7f} Hartree, V/T = {he.t.virial:.6f}")
print(f"energy with {small.c.size} terms {small.E:.7f} Hartree")
print(f"energy without inner-p terms {plain.E:.7f} Hartree")
print(f"A nuclear     {he.nuc:9.3f} GHz")
print(f"A own-orbit   {he.own:9.3f} GHz")
print(f"A other-orbit {he.oth:9.3f} GHz")
print(f"A total       {he.A:9.3f} GHz")
print(f"D spin-spin   {he.D:9.3f} GHz")
print("Helium intervals in GHz:         E0-E1     E1-E2")
print("all terms, first order      ", pair(first))
print("same, smaller basis         ", pair(small_int))
print("same, no inner-p basis terms", pair(plain_int))
print("with anomalous moment       ", pair(with_ae))
print("without other-orbit         ", pair(no_other))
print("without spin-spin           ", pair(no_spin))
print("nuclear + own-orbit only    ", pair(only_so))
print("spin-spin only              ", pair(intervals(0.0, he.D)))
r3 = 1 / 24
point = constants_AD(2, (r3, r3, r3 / 5))
print("point core, 2p of charge 1  ", pair(intervals(sum(point[:3]), point[3])))
for name, val in (("product, direct terms only  ", direct),
                  ("product, antisymmetrised    ", full)):
    k = constants_AD(2, val)
    print(name, pair(intervals(sum(k[:3]), k[3])))
print(f"best product: exponents 2p {pa:.4f}, 1s {pb:.4f} per bohr")
print(f"best product: energy {prod.E:.6f} Hartree")
for name, val in (("direct", direct), ("antisym.", full)):
    k = constants_AD(2, val)
    print(f"product {name}: nuc {k[0]:.3f}, own {k[1]:.3f}, "
          f"other {k[2]:.3f}, D {k[3]:.3f} GHz")
print("SEQUENCE, constants in GHz (A/D is a pure number)")
print(" Z  A nuclear  A own-orb  A oth-orb    A total          D     A/D")
for r in rows:
    print(f"{r.Z:2d}{r.nuc:11.2f}{r.own:11.2f}{r.oth:11.2f}"
          f"{r.A:11.2f}{r.D:11.2f}{r.A / r.D:8.2f}")
print("SEQUENCE, intervals in GHz with 1P1 mixing; J order upwards")
print(" Z       E0-E1       E1-E2   3P1 lowered   J order")
for r in rows:
    print(f"{r.Z:2d} {r.lev[0]-r.lev[1]:11.2f} {r.lev[1]-r.lev[2]:11.2f}"
          f" {r.shift:13.4f}   {r.order}")
print("success")
```

Output:

```
alpha^2 * Hartree / h = 350.3771 GHz
HELIUM 2 3P, correlated function, 91 terms
energy -2.1331615 Hartree, V/T = -2.000010
energy with 55 terms -2.1331556 Hartree
energy without inner-p terms -2.1331523 Hartree
A nuclear        12.140 GHz
A own-orbit      -6.024 GHz
A other-orbit   -12.048 GHz
A total          -5.932 GHz
D spin-spin       1.581 GHz
Helium intervals in GHz:         E0-E1     E1-E2
all terms, first order          29.642     2.380
same, smaller basis             29.704     2.439
same, no inner-p basis terms    29.596     2.421
with anomalous moment           29.697     2.357
without other-orbit             17.594   -21.716
without spin-spin                5.932    11.864
nuclear + own-orbit only        -6.116   -12.232
spin-spin only                  23.710    -9.484
point core, 2p of charge 1      25.548    -1.460
product, direct terms only      21.829    -4.336
product, antisymmetrised        29.318     4.575
best product: exponents 2p 0.5446, 1s 1.9912 per bohr
best product: energy -2.130691 Hartree
product direct: nuc 9.431, own -3.754, other -7.508, D 1.333 GHz
product antisym.: nuc 9.431, own -5.408, other -10.816, D 1.502 GHz
SEQUENCE, constants in GHz (A/D is a pure number)
 Z  A nuclear  A own-orb  A oth-orb    A total          D     A/D
 2      12.14      -6.02     -12.05      -5.93       1.58   -3.75
 3     126.05     -42.05     -84.11      -0.11      10.37   -0.01
 4     518.99    -130.66    -261.32     127.00      31.49    4.03
 5    1455.28    -294.34    -588.68     572.26      70.12    8.16
 6    3286.90    -555.65   -1111.31    1619.94     131.44   12.32
 7    6453.42    -937.18   -1874.37    3641.87     220.64   16.51
 8   11482.03   -1461.52   -2923.03    7097.48     342.91   20.70
10   29672.15   -3028.93   -6057.86   20585.35     707.42   29.10
SEQUENCE, intervals in GHz with 1P1 mixing; J order upwards
 Z       E0-E1       E1-E2   3P1 lowered   J order
 2       29.65        2.38        0.0047   2<1<0
 3      155.74      -62.11        0.1339   1<2<0
 4      346.58     -444.17        1.2269   1<0<2
 5      486.06    -1571.76        6.5198   1<0<2
 6      376.66    -4053.50       24.9898   1<0<2
 7     -255.30    -8684.55       76.9648   0<1<2
 8    -1751.23   -16455.01      202.5884   0<1<2
10    -8964.21   -46425.05     1009.8220   0<1<2
success
```
